# Self-Consistent Shifted-Bk Dressing as a Symmetric Low-Rank Update: verification in Python

```python
"""
Self-consistent shifted-Bk dressing of a selected CI matrix.

Result under test: for a unit internal vector c, let
    eps = c.A.c,  t = (B^T c)/(eps - D),  delta = B t,  e2 = c.delta.
For any u with u.c != 0 the symmetric matrix
    Delta_u = (delta u^T + u delta^T)/(u.c) - (c.delta) u u^T/(u.c)^2
has rank <= 2 and Delta_u c = delta. Iterating the eigenvectors of
A + Delta_u solves A c + delta(c) = E c, with E = eps + e2.

A: internal block; B: internal-external coupling; D: external diagonal.
W = B (eps-D)^(-1) B^T is the full dressing at fixed eps.
Example: open Hubbard chain, energies in units of the hopping t.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import null_space
from scipy.optimize import brentq
from pyscf import fci


def partition(hamiltonian, internal):
    internal = np.array(sorted(internal))
    external = np.setdiff1d(np.arange(len(hamiltonian)), internal)
    return (hamiltonian[np.ix_(internal, internal)],
            hamiltonian[np.ix_(internal, external)],
            np.diag(hamiltonian)[external], internal, external)


def external_response(c, A, B, D):
    eps = c @ A @ c
    assert np.all(eps < D), "intruder: a denominator is not negative"
    amplitudes = (B.T @ c) / (eps - D)
    return eps, amplitudes, B @ amplitudes


def low_rank_update(c, delta, u):
    s = u @ c
    return ((np.outer(delta, u) + np.outer(u, delta)) / s
            - (c @ delta) * np.outer(u, u) / s**2)


def choose_u(choice, c, delta):
    if choice == "c":
        return c
    if choice == "delta":
        return delta
    return np.eye(len(c))[0]


def iterate_once(c, A, B, D, choice):
    delta = external_response(c, A, B, D)[2]
    dressed = A + low_rank_update(c, delta, choose_u(choice, c, delta))
    vectors = np.linalg.eigh(dressed)[1]
    overlaps = vectors.T @ c
    k = np.argmax(abs(overlaps))
    return vectors[:, k] * np.sign(overlaps[k])


def solve_dressed(A, B, D, choice="c"):
    c = np.linalg.eigh(A)[1][:, 0]
    c = c * (1 if c[0] >= 0 else -1)
    residuals = []
    for _ in range(300):
        eps, _, delta = external_response(c, A, B, D)
        energy = eps + c @ delta
        residuals.append(np.linalg.norm(A @ c + delta - energy * c))
        if residuals[-1] < 1e-12:
            return c, energy, residuals
        c = iterate_once(c, A, B, D, choice)
    raise AssertionError("self-consistent iteration did not converge")


def enlarged_matrix(A, B, D, shift):
    return np.block([[A, B], [B.T, np.diag(D + shift)]])


# ---------- Hubbard chain in determinants of hopping orbitals ----------
n_sites, n_spin, U, threshold = 6, 3, 3.0, 0.08
hopping = -(np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))
orbital_energy, orbitals = np.linalg.eigh(hopping)
strings = list(combinations(range(n_sites), n_spin))
position = {occ: k for k, occ in enumerate(strings)}


def one_body(h):
    matrix = np.zeros((len(strings), len(strings)))
    for column, occ in enumerate(strings):
        for q in occ:
            for p in range(n_sites):
                if p != q and p in occ:
                    continue
                new = tuple(sorted((set(occ) - {q}) | {p}))
                between = sum(min(p, q) < r < max(p, q) for r in occ)
                matrix[position[new], column] += (-1)**between * h[p, q]
    return matrix


kinetic = one_body(np.diag(orbital_energy))
identity = np.eye(len(strings))
H = np.kron(kinetic, identity) + np.kron(identity, kinetic)
for site in range(n_sites):
    density = one_body(np.outer(orbitals[site], orbitals[site]))
    H += U * np.kron(density, density)
full_values, full_vectors = np.linalg.eigh(H)
E_full = full_values[0]
eri = np.zeros((n_sites,) * 4)
for site in range(n_sites):
    eri[site, site, site, site] = U
E_pyscf = fci.direct_spin1.kernel(hopping, eri, n_sites, (n_spin, n_spin))[0]
assert abs(E_full - E_pyscf) < 1e-8

# ---------- selection by first-order amplitudes ----------
selected = {0}
for cycle in range(20):
    A, B, D, internal, external = partition(H, selected)
    c_start = np.linalg.eigh(A)[1][:, 0]
    amplitudes = external_response(c_start, A, B, D)[1]
    added = set(external[abs(amplitudes) > threshold].tolist())
    if not added:
        break
    selected |= added
assert not added and len(internal) >= 5
n_int, n_ext = B.shape

# exact partitioning with the complete external block
external_block = H[np.ix_(external, external)]
exact_dressing = B @ np.linalg.solve(E_full * np.eye(n_ext) - external_block, B.T)
c_exact = full_vectors[internal, 0]
assert np.linalg.norm((A + exact_dressing) @ c_exact - E_full * c_exact) < 1e-9

# ---------- unrelaxed and relaxed solutions ----------
internal_values, internal_vectors = np.linalg.eigh(A)
c0 = internal_vectors[:, 0] * np.sign(internal_vectors[0, 0])
E0, t0, delta0 = external_response(c0, A, B, D)
pt2 = c0 @ delta0
choices = ("c", "reference", "delta")
solutions = {name: solve_dressed(A, B, D, name) for name in choices}
c, E, _ = solutions["c"]
for name in choices:
    assert abs(solutions[name][1] - E) < 1e-10
    assert np.linalg.norm(solutions[name][0] - c) < 1e-9
eps, t, delta = external_response(c, A, B, D)
e2, norm_t = c @ delta, t @ t
delta_perp = delta - e2 * c
W = (B / (eps - D)) @ B.T
updates = {name: low_rank_update(c, delta, choose_u(name, c, delta))
           for name in choices}

# independent solution: scalar root for a shift of the external diagonal


def shift_mismatch(shift):
    values, vectors = np.linalg.eigh(enlarged_matrix(A, B, D, shift))
    v = vectors[:n_int, 0]
    return values[0] - shift - (v @ A @ v) / (v @ v)


root_shift = brentq(shift_mismatch, 2 * pt2, 0.0, xtol=1e-13)
E_root = np.linalg.eigvalsh(enlarged_matrix(A, B, D, root_shift))[0]
assert abs(E_root - E) < 1e-9 and abs(root_shift - e2) < 1e-9
E_bare = np.linalg.eigvalsh(enlarged_matrix(A, B, D, 0.0))[0]

# ---------- algebraic properties of the updates ----------
for name in choices:
    X = updates[name]
    assert np.allclose(X, X.T, atol=1e-13)
    assert np.linalg.norm(X @ c - delta) < 1e-12
    assert np.linalg.matrix_rank(X, tol=1e-10) == (1 if name == "delta" else 2)
dressed_rows = updates["reference"][1:, 1:]
assert np.max(abs(dressed_rows)) < 1e-13

# least Frobenius norm, from constrained linear least squares
pairs = [(i, j) for i in range(n_int) for j in range(i, n_int)]
constraint = np.zeros((n_int, len(pairs)))
for k, (i, j) in enumerate(pairs):
    if i == j:
        constraint[i, k] = c[i]
    else:
        constraint[i, k] = c[j] / np.sqrt(2)
        constraint[j, k] = c[i] / np.sqrt(2)
entries = np.linalg.lstsq(constraint, delta, rcond=None)[0]
least = np.zeros((n_int, n_int))
for value, (i, j) in zip(entries, pairs):
    least[i, j] = least[j, i] = value if i == j else value / np.sqrt(2)
assert np.allclose(least, updates["c"], atol=1e-10)

root = np.sqrt(e2**2 + 4 * delta_perp @ delta_perp)
update_values = np.linalg.eigvalsh(updates["c"])
assert abs(update_values[0] - (e2 - root) / 2) < 1e-11
assert abs(update_values[-1] - (e2 + root) / 2) < 1e-11

# operator ordering and identity of the lowest root
assert np.linalg.eigvalsh(updates["delta"] - W)[0] > -1e-11
assert np.linalg.eigvalsh(updates["delta"])[-1] < 1e-11
spectrum_W = np.linalg.eigvalsh(A + W)
assert abs(spectrum_W[0] - E) < 1e-10 and spectrum_W[1] > E + 1e-6
spectra = {name: np.linalg.eigvalsh(A + updates[name]) for name in choices}
for name in ("c", "delta"):
    assert abs(spectra[name][0] - E) < 1e-10
assert np.min(abs(spectra["reference"] - E)) < 1e-10

# ---------- first dressed diagonalization and relaxation energy ----------
first_matrix = A + low_rank_update(c0, delta0, c0)
E_first = np.linalg.eigvalsh(first_matrix)[0]
assert E_first <= E0 + pt2 + 1e-12
projections = internal_vectors.T @ delta0
relax_leading = -np.sum(projections[1:]**2 / (internal_values[1:] - E0))
scaling_errors = []
for scale in (0.1, 0.05):
    E_scaled = solve_dressed(A, scale * B, D)[1]
    actual = E_scaled - E0 - scale**2 * pt2
    scaling_errors.append(abs(actual / (scale**4 * relax_leading) - 1))
assert scaling_errors[0] < 0.05
assert 3 < scaling_errors[0] / scaling_errors[1] < 5

# ---------- derivative of the iteration map ----------
Q = null_space(c[None, :])
g = B @ (t / (eps - D))
direction = Q @ np.random.default_rng(7).normal(size=n_int - 1)
direction /= np.linalg.norm(direction)
h = 1e-4
radius_full, radius_frozen = {}, {}
for name in choices:
    left = Q.T @ (A + updates[name] - E * np.eye(n_int)) @ Q
    right = Q.T @ (updates[name] - W) @ Q
    feedback = -2 * np.outer(Q.T @ g, delta_perp @ Q)
    jacobian = np.linalg.solve(left, right + feedback)
    radius_full[name] = max(abs(np.linalg.eigvals(jacobian)))
    radius_frozen[name] = max(abs(np.linalg.eigvals(np.linalg.solve(left, right))))
    ends = []
    for sign in (1, -1):
        trial = c + sign * h * direction
        trial /= np.linalg.norm(trial)
        ends.append(iterate_once(trial, A, B, D, name))
    numerical = Q.T @ (ends[0] - ends[1]) / (2 * h)
    assert np.linalg.norm(numerical - jacobian @ (Q.T @ direction)) < 1e-5
assert radius_frozen["delta"] <= radius_frozen["c"] + 1e-10 < 1

# ---------- the energy is not stationary at the solution ----------


def energy_functional(vector):
    vector = vector / np.linalg.norm(vector)
    value, _, d = external_response(vector, A, B, D)
    return value + vector @ d


unit = delta_perp / np.linalg.norm(delta_perp)
slope_numerical = (energy_functional(c + h * unit)
                   - energy_functional(c - h * unit)) / (2 * h)
slope_formula = 2 * norm_t * np.linalg.norm(delta_perp)
assert abs(slope_numerical - slope_formula) < 1e-6
assert slope_formula > 1e-5

# ---------- additivity for two noninteracting three-level fragments ----------
fragment = np.array([[0.0, 0.3, 0.2], [0.3, 1.0, 0.1], [0.2, 0.1, 2.5]])
pair = np.kron(fragment, np.eye(3)) + np.kron(np.eye(3), fragment)
additivity = {}
for size in (1, 2):
    one = partition(fragment, range(size))[:3]
    two = partition(pair, [3*i + j for i in range(size) for j in range(size)])[:3]
    shifted_error = solve_dressed(*two)[1] - 2 * solve_dressed(*one)[1]
    bare_error = (np.linalg.eigvalsh(enlarged_matrix(*two, 0.0))[0]
                  - 2 * np.linalg.eigvalsh(enlarged_matrix(*one, 0.0))[0])
    additivity[size] = (shifted_error, bare_error)
assert abs(additivity[1][0]) < 1e-11 and abs(additivity[1][1]) > 1e-3
assert abs(additivity[2][0]) > 1e-5

# ---------- printed results ----------
print(f"Sites, electrons per spin: {n_sites}, {n_spin}")
print(f"Interaction U: {U:.1f} t")
print(f"Selection threshold on |amplitude|: {threshold:.2f}")
print(f"Determinants total, internal, external: {len(H)}, {n_int}, {n_ext}")
print(f"Reference determinant energy: {H[0, 0]:.6f} t")
print(f"Undressed selected CI energy E0: {E0:.6f} t")
print(f"Unrelaxed second-order correction: {pt2:.6f} t")
print(f"Unrelaxed total E0+PT2: {E0 + pt2:.6f} t")
print(f"First dressed diagonalization (u=c): {E_first:.6f} t")
print(f"Relaxed internal expectation eps: {eps:.6f} t")
print(f"Relaxed external correction e2: {e2:.6f} t")
print(f"Self-consistent shifted-Bk energy: {E:.6f} t")
print(f"Shift from scalar root search: {root_shift:.6f} t")
print(f"Bare-Bk energy: {E_bare:.6f} t")
print(f"Full CI energy: {E_full:.6f} t")
print(f"Error of E0: {E0 - E_full:+.6f} t")
print(f"Error of E0+PT2: {E0 + pt2 - E_full:+.6f} t")
print(f"Error of shifted Bk: {E - E_full:+.6f} t")
print(f"Error of bare Bk: {E_bare - E_full:+.6f} t")
print(f"Actual relaxation energy: {E - E0 - pt2:.6f} t")
print(f"Leading relaxation estimate: {relax_leading:.6f} t")
print("Relative estimate error, coupling x0.1, x0.05: "
      f"{scaling_errors[0]:.3e}, {scaling_errors[1]:.3e}")
print(f"Reference coefficient before, after: {c0[0]:.6f}, {c[0]:.6f}")
print(f"Overlap of internal vectors: {c0 @ c:.6f}")
print(f"External squared norm, internal norm 1: {norm_t:.6f}")
print(f"Smallest D-eps: {np.min(D - eps):.6f} t")
print(f"Norm of delta_perp: {np.linalg.norm(delta_perp):.6f} t")
print(f"Nonzero eigenvalues of Delta_c: {update_values[0]:.6f}, "
      f"{update_values[-1]:.6f} t")
print(f"Second root with full W: {spectrum_W[1]:.6f} t")
for name in choices:
    residuals = solutions[name][2]
    print(f"u={name}: lowest two roots {spectra[name][0]:.6f}, "
          f"{spectra[name][1]:.6f} t")
    print(f"u={name}: Frobenius norm {np.linalg.norm(updates[name]):.6f} t")
    print(f"u={name}: diagonalizations to 1e-12 t residual: {len(residuals)-1}")
    print(f"u={name}: spectral radius frozen, full: "
          f"{radius_frozen[name]:.6f}, {radius_full[name]:.6f}")
    last = min(4, len(residuals) - 1)
    observed = (residuals[last] / residuals[last - 2])**0.5
    print(f"u={name}: observed residual factor per step: {observed:.4f}")
print(f"Energy slope along delta_perp, numerical: {slope_numerical:.6f} t")
print(f"Energy slope along delta_perp, formula: {slope_formula:.6f} t")
for size in (1, 2):
    print(f"Fragments, {size} internal level(s), pair minus twice one: "
          f"shifted {additivity[size][0]:+.6f}, bare {additivity[size][1]:+.6f}"
          " (model energy unit)")
print("ALL CHECKS PASSED")
```

It prints:

```
Sites, electrons per spin: 6, 3
Interaction U: 3.0 t
Selection threshold on |amplitude|: 0.08
Determinants total, internal, external: 400, 18, 382
Reference determinant energy: -2.487918 t
Undressed selected CI energy E0: -3.395234 t
Unrelaxed second-order correction: -0.238270 t
Unrelaxed total E0+PT2: -3.633504 t
First dressed diagonalization (u=c): -3.644783 t
Relaxed internal expectation eps: -3.376832 t
Relaxed external correction e2: -0.272039 t
Self-consistent shifted-Bk energy: -3.648871 t
Shift from scalar root search: -0.272039 t
Bare-Bk energy: -3.639161 t
Full CI energy: -3.716067 t
Error of E0: +0.320834 t
Error of E0+PT2: +0.082564 t
Error of shifted Bk: +0.067197 t
Error of bare Bk: +0.076907 t
Actual relaxation energy: -0.015367 t
Leading relaxation estimate: -0.011913 t
Relative estimate error, coupling x0.1, x0.05: 2.099e-03, 5.238e-04
Reference coefficient before, after: 0.889505, 0.874770
Overlap of internal vectors: 0.997884
External squared norm, internal norm 1: 0.038686
Smallest D-eps: 1.778997 t
Norm of delta_perp: 0.295450 t
Nonzero eigenvalues of Delta_c: -0.461276, 0.189238 t
Second root with full W: -1.743718 t
u=c: lowest two roots -3.648871, -1.359734 t
u=c: Frobenius norm 0.498585 t
u=c: diagonalizations to 1e-12 t residual: 23
u=c: spectral radius frozen, full: 0.317621, 0.321446
u=c: observed residual factor per step: 0.3167
u=reference: lowest two roots -3.648871, -1.338891 t
u=reference: Frobenius norm 0.598563 t
u=reference: diagonalizations to 1e-12 t residual: 24
u=reference: spectral radius frozen, full: 0.332038, 0.335954
u=reference: observed residual factor per step: 0.3298
u=delta: lowest two roots -3.648871, -1.359752 t
u=delta: Frobenius norm 0.592916 t
u=delta: diagonalizations to 1e-12 t residual: 22
u=delta: spectral radius frozen, full: 0.293822, 0.296990
u=delta: observed residual factor per step: 0.2925
Energy slope along delta_perp, numerical: 0.022859 t
Energy slope along delta_perp, formula: 0.022859 t
Fragments, 1 internal level(s), pair minus twice one: shifted +0.000000, bare +0.012723 (model energy unit)
Fragments, 2 internal level(s), pair minus twice one: shifted +0.001058, bare +0.001123 (model energy unit)
ALL CHECKS PASSED
```
